# The Linear-Response Hubbard U and the Subtraction of the Bare Response: verification in Python

```python
"""Linear-response Hubbard interaction U = inv(chi0) - inv(chi).

chi  : d(occupation)/d(site energy), Hxc potential relaxed self-consistently
chi0 : the same derivative with the Hxc potential frozen
K    : Hartree-exchange-correlation (Hxc) kernel between sites, in eV
A, B : localized Hf orbitals, and all remaining (oxygen) orbitals
Model: neutral oxygen vacancy in a cluster with cubic HfO2 geometry.
Energies in eV, lengths in nm. Material parameters are rough round values.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import eval_legendre

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
lattice = 0.51
level_d, level_p = 5.0, 0.0
hop_pd, hop_dd = 0.7, -1.0
onsite_d, onsite_p = 10.0, 14.0

# Integer coordinates in units of lattice/4; the vacancy is the origin.
hf = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
oxygen = set()
for centre in hf:
    for step in itertools.product((-1, 1), repeat=3):
        oxygen.add(tuple(c + s for c, s in zip(centre, step)))
oxygen.discard((0, 0, 0))
grid = np.array(hf + sorted(oxygen))
position = grid * lattice / 4
n_sites, n_d = len(grid), len(hf)
n_pairs = len(oxygen) + 1          # filled oxygen orbitals + vacancy pair
A, B = slice(0, n_d), slice(n_d, None)
dist2 = ((grid[:, None] - grid[None]) ** 2).sum(axis=2)
radius = np.linalg.norm(position, axis=1)


def build_hamiltonian(t_pd):
    h = np.diag([level_d] * n_d + [level_p] * (n_sites - n_d)).astype(float)
    h[A, A] += hop_dd * (1 - np.eye(n_d))
    h[A, B] = t_pd * (dist2[A, B] == 3)
    h[B, A] = h[A, B].T
    return h


def build_kernel(k_d):
    distance = np.sqrt(dist2) * lattice / 4
    k = COULOMB / (distance + np.eye(n_sites))
    np.fill_diagonal(k, [k_d] * n_d + [onsite_p] * (n_sites - n_d))
    return k


def diagonalize(h):
    e, v = np.linalg.eigh(h)
    return e, v, 2 * (v[:, :n_pairs] ** 2).sum(axis=1)


def hubbard_energy(n_up, n_down, u):
    return 0.5 * u * np.sum(n_up * (1 - n_up) + n_down * (1 - n_down))


def scf(h, kernel, external, u=0.0):
    """Self-consistent state; h is the Kohn-Sham matrix at reference density.
    The returned energy omits the external perturbation."""
    n_ref = diagonalize(h)[2]
    n = n_ref.copy()
    for _ in range(3000):
        pot = kernel @ (n - n_ref) + external
        pot[A] += u * (0.5 - n[A] / 2)
        e, v, new = diagonalize(h + np.diag(pot))
        if np.max(np.abs(new - n)) < 1e-12:
            occ = v[:, :n_pairs]
            dn = new - n_ref
            energy = 2 * np.sum(occ * (h @ occ)) + 0.5 * dn @ kernel @ dn
            energy += hubbard_energy(new[A] / 2, new[A] / 2, u)
            return e, new, pot, energy
        n = n + 0.3 * (new - n)
    raise RuntimeError("self-consistency not reached")


def sum_over_states(h):
    e, v, _ = diagonalize(h)
    chi = np.zeros((n_sites, n_sites))
    for k in range(n_pairs):
        for a in range(n_pairs, n_sites):
            product = v[:, k] * v[:, a]
            chi += 4 * np.outer(product, product) / (e[k] - e[a])
    return chi


def partition_formula(chi0, kernel):
    """U as the B-screened interaction of A charges dressed by B charge."""
    stability = np.linalg.eigvals(np.eye(n_sites) - chi0 @ kernel).real
    assert stability.min() > 0
    follow = chi0[B, A] @ np.linalg.inv(chi0[A, A])
    dressed = np.vstack([np.eye(n_d), follow])
    bath = chi0[B, B] - follow @ chi0[A, B]
    screen = np.linalg.solve(np.eye(n_sites - n_d) - bath @ kernel[B, B],
                             bath @ kernel[B, :])
    return dressed.T @ (kernel + kernel[:, B] @ screen) @ dressed, dressed


h0, K = build_hamiltonian(hop_pd), build_kernel(onsite_d)
energies, vectors, n0 = diagonalize(h0)
homo, lumo = n_pairs - 1, n_pairs
zero = np.zeros(n_sites)

# Responses from their definition: central differences in the site energy.
alpha = 0.003
chi0_fd, chi_fd = np.zeros((2, n_sites, n_sites))
for j in range(n_sites):
    push = zero.copy()
    push[j] = alpha
    chi0_fd[:, j] = (diagonalize(h0 + np.diag(push))[2]
                     - diagonalize(h0 - np.diag(push))[2]) / (2 * alpha)
    chi_fd[:, j] = (scf(h0, K, push)[1] - scf(h0, K, -push)[1]) / (2 * alpha)
chi0_states = sum_over_states(h0)
assert np.allclose(chi0_fd, chi0_states, atol=1e-6)
assert np.allclose(chi_fd, chi0_states + chi0_states @ K @ chi_fd, atol=1e-6)

# Subtraction of inverse responses against the kernel partition formula.
bare_curv = -np.linalg.inv(chi0_fd[A, A])
full_curv = -np.linalg.inv(chi_fd[A, A])
U_matrix = full_curv - bare_curv
U_formula, dressed = partition_formula(chi0_states, K)
assert np.allclose(U_matrix, U_formula, atol=2e-3)
assert np.allclose(dressed.sum(axis=0), 0, atol=1e-9)
U_shifted = partition_formula(chi0_states, K + 5.0)[0]
assert np.allclose(U_shifted, U_formula, atol=1e-7)
U = np.mean(np.diag(U_matrix))
V = U_matrix[0, 1]
raw = np.mean(np.diag(full_curv))
bare = np.mean(np.diag(bare_curv))

# Energy curvatures from total energies, with and without interaction.
push = zero.copy()
push[A] = [0.03, -0.01, 0.02, 0.0]
curvature_energy = []
for kernel, curvature in ((K, full_curv), (0 * K, bare_curv)):
    plus, minus = scf(h0, kernel, push), scf(h0, kernel, -push)
    rest = scf(h0, kernel, zero)
    dn = (plus[1] - minus[1])[A] / 2
    cost = (plus[3] + minus[3]) / 2 - rest[3]
    assert np.isclose(cost, 0.5 * dn @ curvature @ dn, rtol=2e-3)
    curvature_energy.append(cost)
assert curvature_energy[1] > 0     # free electrons also resist transfer

# Hybridization dependence: halve the Hf-O hopping at the same kernel.
chi0_half = sum_over_states(build_hamiltonian(hop_pd / 2))
chi_half = np.linalg.solve(np.eye(n_sites) - chi0_half @ K, chi0_half)
raw_half = -np.linalg.inv(chi_half[A, A])[0, 0]
U_half = partition_formula(chi0_half, K)[0][0, 0]
assert abs(raw_half - raw) > 3 * abs(U_half - U)

# The +U correction of the vacancy level.
n_spin = n0[0] / 2
weight_d = np.sum(vectors[A, homo] ** 2)
frozen_shift = U * (0.5 - n_spin) * weight_d
wrong_shift = raw * (0.5 - n_spin) * weight_d
small = zero.copy()
small[A] = 1e-3
slope = (diagonalize(h0 + np.diag(small))[0][homo]
         - diagonalize(h0 - np.diag(small))[0][homo]) / 2e-3
assert np.isclose(slope, weight_d, atol=1e-5)
e_u, n_u, _, _ = scf(h0, K, zero, U)
du = 0.01
energy_slope = (scf(h0, K, zero, U + du)[3]
                - scf(h0, K, zero, U - du)[3]) / (2 * du)
assert np.isclose(energy_slope, hubbard_energy(n_u[A] / 2, n_u[A] / 2, 1.0),
                  atol=1e-5)
x, s = 0.3, 1e-3
one_spin = (hubbard_energy(x + s, x, U) - 2 * hubbard_energy(x, x, U)
            + hubbard_energy(x - s, x, U)) / s**2
both_spins = (hubbard_energy(x + s / 2, x + s / 2, U)
              - 2 * hubbard_energy(x, x, U)
              + hubbard_energy(x - s / 2, x - s / 2, U)) / s**2
assert np.isclose(one_spin, -U, atol=1e-6)
assert np.isclose(both_spins, -U / 2, atol=1e-6)

# Neglected electronic polarization: dielectric outside a spherical cavity.
eps_electronic, eps_static = 4.5, 20.0
cavity = radius.max() + lattice / 4


def reaction_factor(l, eps):
    return -(l + 1) * (eps - 1) / ((l + 1) * eps + l)


for l in (0, 1, 3, 8):             # continuity of potential and displacement
    matching = np.array([[1, -1], [l, eps_electronic * (l + 1)]])
    amplitude = np.linalg.solve(matching, [-1, l + 1])[0]
    assert np.isclose(amplitude, reaction_factor(l, eps_electronic))
cosine = np.clip(position @ position.T / np.outer(radius, radius), -1, 1)
ratio = np.outer(radius, radius) / cavity**2
reaction = sum(reaction_factor(l, eps_electronic) * ratio**l
               * eval_legendre(l, cosine) for l in range(80))
U_embedded = partition_formula(chi0_states,
                               K + COULOMB / cavity * reaction)[0][0, 0]

# Other neglected or uncertain effects.
h_outer = h0.copy()
outer = np.where(radius > 0.51 * lattice)[0]
h_outer[outer, outer] -= 1.0
U_outer = partition_formula(sum_over_states(h_outer), K)[0][0, 0]
U_kernel = partition_formula(chi0_states, build_kernel(onsite_d + 1))[0][0, 0]
field = 3.0                        # MV/cm; 1 MV/cm = 0.1 V/nm
e_f, _, pot_f, _ = scf(h0, K, 0.1 * field * position[:, 2])
U_field = np.diag(partition_formula(sum_over_states(h0 + np.diag(pot_f)),
                                    K)[0])
temperature = 398.0
kT = const.k * temperature / const.e
gap = energies[lumo] - energies[homo]
exchange = 0.4
ionic = 0.5 * (1 / eps_electronic - 1 / eps_static) * COULOMB / radius[0]

print(f"lattice constant (rough input): {lattice:.2f} nm")
print(f"Hf sites, O sites, electrons: {n_d}, {n_sites-n_d}, {2*n_pairs}")
print(f"Hf level, O level (inputs): {level_d:.1f}, {level_p:.1f} eV")
print(f"hopping Hf-O, Hf-Hf (inputs): {hop_pd:.1f}, {hop_dd:.1f} eV")
print(f"on-site kernel Hf, O (inputs): {onsite_d:.1f}, {onsite_p:.1f} eV")
print(f"nearest Hf-O distance: {radius[0]:.4f} nm")
print(f"kernel nearest Hf-O, Hf-Hf: {K[A, B].max():.3f}, {K[0, 1]:.3f} eV")
print(f"vacancy level above top O level: "
      f"{energies[homo]-energies[homo-1]:.3f} eV")
print(f"vacancy level to lowest empty level: {gap:.3f} eV")
print(f"Hf weight of vacancy level: {weight_d:.4f}")
print(f"Hf occupation per spin: {n_spin:.4f}")
print(f"site-energy step alpha: {alpha:.3f} eV")
print(f"chi0 same Hf, other Hf: {chi0_fd[0,0]:.5f}, {chi0_fd[0,1]:.5f} 1/eV")
print(f"chi same Hf, other Hf: {chi_fd[0,0]:.5f}, {chi_fd[0,1]:.5f} 1/eV")
print(f"bare curvature -inv(chi0), same Hf: {bare:.3f} eV")
print(f"bare curvature -inv(chi0), other Hf: {bare_curv[0,1]:.3f} eV")
print(f"full curvature -inv(chi), same Hf: {raw:.3f} eV")
print(f"full curvature -inv(chi), other Hf: {full_curv[0,1]:.3f} eV")
print(f"U by subtraction: {U:.3f} eV = {U*const.e/const.value('Hartree energy'):.4f} hartree")
print(f"U by partition formula: {U_formula[0,0]:.3f} eV")
print(f"intersite V by subtraction: {V:.3f} eV")
print(f"largest mismatch of U matrices: "
      f"{np.max(np.abs(U_matrix-U_formula)):.1e} eV")
print(f"O charge following one Hf electron: {dressed[B,0].sum():.4f}")
print(f"half Hf-O hopping, full curvature: {raw_half:.3f} eV")
print(f"half Hf-O hopping, U: {U_half:.3f} eV")
print(f"+U level shift, frozen density: {frozen_shift:.3f} eV")
print(f"same shift if nothing were subtracted: {wrong_shift:.3f} eV")
print(f"+U self-consistent level above top O level: "
      f"{e_u[homo]-e_u[homo-1]:.3f} eV")
print(f"+U self-consistent level to empty level: {e_u[lumo]-e_u[homo]:.3f} eV")
print(f"+U self-consistent Hf occupation per spin: {n_u[0]/2:.4f}")
print(f"dielectric constants electronic, static (rough inputs): "
      f"{eps_electronic:.1f}, {eps_static:.1f}")
print(f"cavity radius: {cavity:.3f} nm")
print(f"U with outside electronic polarization: {U_embedded:.3f} eV")
print(f"U with outer O levels lowered by 1 eV: {U_outer:.3f} eV")
print(f"U with Hf on-site kernel raised by 1 eV: {U_kernel:.3f} eV")
print(f"external field along z (input): {field:.1f} MV/cm")
print(f"U in external field, smallest and largest: "
      f"{U_field.min():.4f}, {U_field.max():.4f} eV")
print(f"vacancy level change in external field: "
      f"{e_f[homo]-energies[homo]:.4f} eV")
print(f"temperature, kT: {temperature:.0f} K, {kT:.4f} eV")
print(f"thermal factor exp(-gap/2kT): {np.exp(-gap/(2*kT)):.1e}")
print(f"exchange J (rough input): {exchange:.1f} eV")
print(f"level shift lost if U-J replaces U: "
      f"{exchange*(0.5-n_spin)*weight_d:.3f} eV")
print(f"ionic relaxation after losing one electron (Born): {ionic:.3f} eV")
print("success")
```

Printed output:

```
lattice constant (rough input): 0.51 nm
Hf sites, O sites, electrons: 4, 22, 46
Hf level, O level (inputs): 5.0, 0.0 eV
hopping Hf-O, Hf-Hf (inputs): 0.7, -1.0 eV
on-site kernel Hf, O (inputs): 10.0, 14.0 eV
nearest Hf-O distance: 0.2208 nm
kernel nearest Hf-O, Hf-Hf: 6.521, 3.993 eV
vacancy level above top O level: 3.429 eV
vacancy level to lowest empty level: 3.026 eV
Hf weight of vacancy level: 0.7058
Hf occupation per spin: 0.2994
site-energy step alpha: 0.003 eV
chi0 same Hf, other Hf: -0.20957, 0.06095 1/eV
chi same Hf, other Hf: -0.08423, 0.01993 1/eV
bare curvature -inv(chi0), same Hf: 12.128 eV
bare curvature -inv(chi0), other Hf: 8.431 eV
full curvature -inv(chi), same Hf: 17.430 eV
full curvature -inv(chi), other Hf: 7.830 eV
U by subtraction: 5.302 eV = 0.1948 hartree
U by partition formula: 5.302 eV
intersite V by subtraction: -0.602 eV
largest mismatch of U matrices: 7.9e-07 eV
O charge following one Hf electron: -1.0000
half Hf-O hopping, full curvature: 35.816 eV
half Hf-O hopping, U: 5.339 eV
+U level shift, frozen density: 0.751 eV
same shift if nothing were subtracted: 2.468 eV
+U self-consistent level above top O level: 4.185 eV
+U self-consistent level to empty level: 3.233 eV
+U self-consistent Hf occupation per spin: 0.2878
dielectric constants electronic, static (rough inputs): 4.5, 20.0
cavity radius: 0.569 nm
U with outside electronic polarization: 5.048 eV
U with outer O levels lowered by 1 eV: 5.299 eV
U with Hf on-site kernel raised by 1 eV: 6.302 eV
external field along z (input): 3.0 MV/cm
U in external field, smallest and largest: 5.2644, 5.3393 eV
vacancy level change in external field: 0.0001 eV
temperature, kT: 398 K, 0.0343 eV
thermal factor exp(-gap/2kT): 6.9e-20
exchange J (rough input): 0.4 eV
level shift lost if U-J replaces U: 0.057 eV
ionic relaxation after losing one electron (Born): 0.561 eV
success
```
